# Why silicon's lowest two conduction bands touch at X: a numerical check

```python
"""Result under test: in a diamond crystal without spin every level at
X = (2 pi/a)(0,0,1) has even degeneracy, so bands 5 and 6 touch there.
Reason: P (r -> -r + tau) and C (x,y,z -> x,-y,-z) anticommute at X.
Symbols: a lattice constant; tau = a(1,1,1)/4 second atom; G reciprocal
vectors and k wave vectors in units of 2 pi/a; positions in units of a;
energies in eV.  The Hamiltonian is a local pseudopotential in plane waves.
"""
import numpy as np
from scipy.constants import hbar, m_e, e, k as k_boltzmann
from scipy.optimize import minimize_scalar

A_NM = 0.54
FORM = {3: -2.9, 8: 0.5, 11: 1.1}      # eV, round model values
TAU = np.array([0.25, 0.25, 0.25])
UNIT_K = 2 * np.pi / A_NM              # 1/nm
KIN = (hbar * UNIT_K * 1e9) ** 2 / (2 * m_e) / e
X = np.array([0.0, 0.0, 1.0])
GAMMA = np.zeros(3)
INV = -np.eye(3, dtype=int)
ROT = np.diag([1, -1, -1])
# slope of the form factor with squared wave number, needed under strain
SLOPE = np.polyder(np.polyfit(list(FORM), list(FORM.values()), 2))


def basis(k, cutoff=30.5):
    n = np.arange(-9, 10)
    g = np.array(np.meshgrid(n, n, n, indexing="ij")).reshape(3, -1).T
    same_parity = np.all((g - g[:, :1]) % 2 == 0, axis=1)
    g = g[same_parity]
    return g[((g + k) ** 2).sum(axis=1) <= cutoff]


def hamiltonian(g, k, form=FORM, sublattice=0.0, strain=None):
    """sublattice: the two atoms get form factors v + and v - this value."""
    strain = np.zeros((3, 3)) if strain is None else strain
    deform = np.linalg.inv(np.eye(3) + strain)
    d = g[:, None, :] - g[None, :, :]
    shell = (d ** 2).sum(axis=-1)
    q2 = ((d @ deform) ** 2).sum(axis=-1)
    phase = np.exp(-2j * np.pi * (d @ TAU))
    h = np.zeros(shell.shape, complex)
    for s, v in form.items():
        value = v + np.polyval(SLOPE, s) * (q2 - s)
        h += (shell == s) * value * (1 + phase) / 2
    for s in (3, 4, 11):
        h += (shell == s) * sublattice * (1 - phase) / 2
    kinetic = KIN * (((g + k) @ deform) ** 2).sum(axis=1)
    return h + np.diag(kinetic)


def levels(k, **options):
    return np.linalg.eigvalsh(hamiltonian(basis(k), np.array(k), **options))


def symmetry_matrix(g, k, rotation, shift):
    """Action f(r) -> f(R^-1 (r - shift)) on plane waves exp(i(k+G)r)."""
    waves = np.rint(g + k).astype(int)
    index = {tuple(w): i for i, w in enumerate(waves)}
    m = np.zeros((len(g), len(g)), complex)
    for j, w in enumerate(waves):
        image = rotation @ w
        m[index[tuple(image)], j] = np.exp(-2j * np.pi * (image @ shift))
    return m


def is_fcc(v):
    n = 2 * np.asarray(v)
    whole = np.allclose(n, np.rint(n))
    return bool(whole and int(np.rint(n).sum()) % 2 == 0)


def size(m):
    return np.abs(m).max()


# --- both maps carry the crystal into itself; their order matters
for rotation, shift in ((INV, TAU), (ROT, GAMMA)):
    for atom in (GAMMA, TAU):
        image = rotation @ atom + shift
        assert is_fcc(image) or is_fcc(image - TAU)
point = np.array([0.13, 0.37, -0.21])
pc = INV @ (ROT @ point) + TAU
cp = ROT @ (INV @ point + TAU)
offset = pc - cp
assert is_fcc(offset) and size(offset) > 0.1
phase_x = np.exp(-2j * np.pi * (X @ offset))

# --- operator algebra at X and, as a control, at Gamma
gx, gg = basis(X), basis(GAMMA)
hx = hamiltonian(gx, X)
P, C = symmetry_matrix(gx, X, INV, TAU), symmetry_matrix(gx, X, ROT, GAMMA)
PG = symmetry_matrix(gg, GAMMA, INV, TAU)
CG = symmetry_matrix(gg, GAMMA, ROT, GAMMA)
one = np.eye(len(gx))
assert size(P @ P - one) < 1e-10 and size(C @ C - one) < 1e-10
assert size(P @ C + C @ P) < 1e-10
assert size(PG @ CG - CG @ PG) < 1e-10
assert size(P @ hx - hx @ P) < 1e-9 and size(C @ hx - hx @ C) < 1e-9

# --- pairing of all levels at X, also for random diamond potentials
ex, states = np.linalg.eigh(hx)
pair_error = size(ex[1::2] - ex[0::2])
assert len(ex) % 2 == 0 and pair_error < 1e-9
rng = np.random.default_rng(4)
random_error = 0.0
for trial in range(5):
    form = {s: rng.normal(0, 3) for s in (3, 8, 11, 16, 19, 24, 27)}
    er = levels(X, form=form)
    random_error = max(random_error, size(er[1::2] - er[0::2]))
assert random_error < 1e-9
eg = levels(GAMMA)
assert eg[1] - eg[0] > 1.0             # no pairing is forced at Gamma
assert ex[4] - ex[3] > 0.1 and ex[6] - ex[5] > 0.1

# --- parity content of the conduction doublet
doublet = states[:, 4:6]
parities = np.linalg.eigvalsh(doublet.conj().T @ P @ doublet)
assert np.allclose(parities, [-1, 1], atol=1e-8)

# --- the pair persists on the line X-W and splits off it
line_error = 0.0
for kx in (0.1, 0.23, 0.4, 0.5):
    el = levels([kx, 0.0, 1.0])[:16]
    line_error = max(line_error, size(el[1::2] - el[0::2]))
assert line_error < 1e-9
eoff = levels([0.2, 0.1, 1.0])
off_split = eoff[5] - eoff[4]
assert off_split > 1e-3

# --- first-order slope: matrix elements against finite differences
blocks = []
for axis in range(3):
    velocity = 2 * KIN * (gx + X)[:, axis]
    blocks.append(doublet.conj().T @ (velocity[:, None] * doublet))
assert size(blocks[0]) < 1e-7 and size(blocks[1]) < 1e-7
slopes = np.linalg.eigvalsh(blocks[2])
assert abs(slopes.sum()) < 1e-7 and slopes[1] > 0.1
dq = 1e-3
ed = np.linalg.eigvalsh(hamiltonian(gx, X - [0, 0, dq]))
slope_fd = (ed[5] - ed[4]) / (2 * dq)
assert abs(slope_fd / slopes[1] - 1) < 1e-3


# --- minimum of band 5 on the line Gamma-X
def line_minimum(g):
    def band5(q):
        return np.linalg.eigvalsh(hamiltonian(g, X - [0, 0, q]))[4]
    r = minimize_scalar(band5, bounds=(0.01, 0.5), method="bounded",
                        options={"xatol": 1e-5})
    return r.x, r.fun


q0, e_min = line_minimum(gx)
top = eg[3]
gap = e_min - top
depth = ex[4] - e_min
depth_parabola = slopes[1] * q0 / 2
assert 0.02 < q0 < 0.48 and depth > 0
# the estimate drops cubic and higher terms in q, hence the wide tolerance
assert abs(depth_parabola / depth - 1) < 0.3
big = 45.5
top_big = np.linalg.eigvalsh(hamiltonian(basis(GAMMA, big), GAMMA))[3]
gap_big = line_minimum(basis(X, big))[1] - top_big
assert abs(gap_big - gap) < 0.1

# --- what breaks the pair: unequal atoms (P lost), shear xy (C lost)
SUB = 0.1
hs = hamiltonian(gx, X, sublattice=SUB)
assert size(C @ hs - hs @ C) < 1e-9 and size(P @ hs - hs @ P) > 1e-3
es = np.linalg.eigvalsh(hs)
sub_split = es[5] - es[4]
assert sub_split > 1e-3
SHEAR = 0.003
shear = np.zeros((3, 3))
shear[0, 1] = shear[1, 0] = SHEAR
hsh = hamiltonian(gx, X, strain=shear)
assert size(P @ hsh - hsh @ P) < 1e-9 and size(C @ hsh - hsh @ C) > 1e-3
esh = np.linalg.eigvalsh(hsh)
esh2 = np.linalg.eigvalsh(hamiltonian(gx, X, strain=2 * shear))
shear_split = esh[5] - esh[4]
assert shear_split > 1e-4
assert abs((esh2[5] - esh2[4]) / shear_split - 2) < 0.1
TETRA = 0.01
ez = np.linalg.eigvalsh(hamiltonian(gx, X, strain=np.diag([0, 0, TETRA])))
tetra_split = ez[5] - ez[4]
assert abs(tetra_split) < 1e-9 and abs(ez[4] - ex[4]) > 1e-4

# --- spin-orbit coupling of the form (grad V x p) . sigma
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def spin_levels(g, k, strength):
    h = hamiltonian(g, k)
    waves = g + k
    cross = np.cross(waves[:, None, :], waves[None, :, :])
    full = np.kron(h, np.eye(2))
    for i in range(3):
        full = full + strength * np.kron(1j * h * cross[:, :, i], PAULI[i])
    return np.linalg.eigvalsh(full)


SO_TARGET = 0.04
trial = spin_levels(gg, GAMMA, 1e-3)
strength = 1e-3 * SO_TARGET / (trial[7] - trial[2])
so_gamma = spin_levels(gg, GAMMA, strength)
so_split = so_gamma[7] - so_gamma[2]
assert 0.5 < so_split / SO_TARGET < 2
so_x = spin_levels(gx, X, strength)
so_x_split = so_x[11] - so_x[8]
assert so_x_split < 1e-8

# --- device scales
thermal = k_boltzmann * 300 / e
FIELD = 1.0                            # MV/cm
plane_drop = FIELD * 0.1 * A_NM / 4    # 1 MV/cm = 0.1 V/nm

print(f"lattice constant a = {A_NM} nm")
print("form factors, G^2 = 3, 8, 11:", list(FORM.values()), "eV")
print(f"unit 2 pi/a = {UNIT_K:.3f} 1/nm, its kinetic energy {KIN:.3f} eV")
print(f"plane waves at X: {len(gx)}")
print("translation between PC and CP:", np.round(offset, 6), "a")
print(f"its phase factor at X = {phase_x.real:.6f}")
print("levels 1-8 at X above valence top:", np.round(ex[:8] - top, 3), "eV")
print("levels 1-8 at Gamma above valence top:",
      np.round(eg[:8] - top, 3), "eV")
print(f"largest pair mismatch at X, all levels = {pair_error:.1e} eV")
print(f"same for 5 random diamond potentials = {random_error:.1e} eV")
print("parities P in conduction doublet:", np.round(parities, 6))
print(f"largest pair mismatch on X-W = {line_error:.1e} eV")
print(f"splitting of bands 5,6 at (0.2,0.1,1) 2pi/a = {off_split:.4f} eV")
print(f"slope s at X, matrix element = {slopes[1] / UNIT_K:.5f} eV nm")
print(f"slope s at X, finite difference = {slope_fd / UNIT_K:.5f} eV nm")
print(f"minimum on Gamma-X at k = {1 - q0:.4f} 2pi/a")
print(f"distance of minimum from X, q0 = {q0 * UNIT_K:.4f} 1/nm")
print(f"gap, valence top at Gamma to this minimum = {gap:.4f} eV")
print(f"change of gap with larger basis = {1000 * (gap_big - gap):.2f} meV")
print(f"X level above minimum = {1000 * depth:.2f} meV")
print(f"estimate s q0/2 = {1000 * depth_parabola:.2f} meV")
print(f"sublattice form-factor offset +-{SUB} eV splits pair by "
      f"{1000 * sub_split:.2f} meV")
print(f"shear eps_xy = {SHEAR} splits pair by {1000 * shear_split:.2f} meV")
print(f"twice that shear splits it by {1000 * (esh2[5] - esh2[4]):.2f} meV")
print(f"strain eps_zz = {TETRA} splits pair by {abs(tetra_split):.1e} eV")
print(f"same strain shifts pair by {1000 * (ez[4] - ex[4]):.2f} meV")
print(f"spin-orbit splitting of valence top = {1000 * so_split:.2f} meV")
print(f"spread of the four spin states at X = {abs(so_x_split):.1e} eV")
print(f"spin-orbit shift of X level = {1000 * (so_x[8] - ex[4]):.4f} meV")
print(f"thermal energy at 300 K = {1000 * thermal:.2f} meV")
print(f"Boltzmann factor of X level = {np.exp(-depth / thermal):.2e}")
print(f"drop between (001) planes at {FIELD} MV/cm = "
      f"{1000 * plane_drop:.2f} meV")
print("success")
```

It prints:

```
lattice constant a = 0.54 nm
form factors, G^2 = 3, 8, 11: [-2.9, 0.5, 1.1] eV
unit 2 pi/a = 11.636 1/nm, its kinetic energy 5.158 eV
plane waves at X: 190
translation between PC and CP: [0.  0.5 0.5] a
its phase factor at X = -1.000000
levels 1-8 at X above valence top: [-8.461 -8.461 -3.023 -3.023  0.946  0.946 12.27  12.27 ] eV
levels 1-8 at Gamma above valence top: [-12.781  -0.     -0.      0.      3.491   3.491   3.491   3.746] eV
largest pair mismatch at X, all levels = 1.7e-13 eV
same for 5 random diamond potentials = 6.9e-13 eV
parities P in conduction doublet: [-1.  1.]
largest pair mismatch on X-W = 4.5e-13 eV
splitting of bands 5,6 at (0.2,0.1,1) 2pi/a = 1.2616 eV
slope s at X, matrix element = 0.15646 eV nm
slope s at X, finite difference = 0.15646 eV nm
minimum on Gamma-X at k = 0.8528 2pi/a
distance of minimum from X, q0 = 1.7132 1/nm
gap, valence top at Gamma to this minimum = 0.8133 eV
change of gap with larger basis = 0.28 meV
X level above minimum = 132.34 meV
estimate s q0/2 = 134.02 meV
sublattice form-factor offset +-0.1 eV splits pair by 220.91 meV
shear eps_xy = 0.003 splits pair by 78.95 meV
twice that shear splits it by 157.92 meV
strain eps_zz = 0.01 splits pair by 1.4e-13 eV
same strain shifts pair by -2.91 meV
spin-orbit splitting of valence top = 44.40 meV
spread of the four spin states at X = 5.4e-13 eV
spin-orbit shift of X level = -24.3595 meV
thermal energy at 300 K = 25.85 meV
Boltzmann factor of X level = 5.98e-03
drop between (001) planes at 1.0 MV/cm = 13.50 meV
success
```
